# Potential fluctuations above random and spatially ordered dipole layers

An interface between two oxides in a gate stack can carry a layer of dipoles along its normal. Their mean shifts the band alignment. Their discreteness makes the potential in the channel vary from place to place, by an amount that depends on how the dipoles are arranged in the plane.

The starting model has identical point dipoles $p$ along $+z$, in the plane $z=0$, at positions $\mathbf r_j$ with areal density $n$. The medium is uniform with permittivity $\varepsilon$. The arrangement is statistically homogeneous: its averages do not change when the layer is shifted in its plane. Lengths are in nm and potentials in V or mV. The example has $V=np/\varepsilon=0.30$ V and $n=1\ \mathrm{nm^{-2}}$ ($10^{14}\ \mathrm{cm^{-2}}$).

## (a) One dipole

**Find the planar Fourier transform of the potential of one dipole at height $z>0$, and the meaning of $V$.**

Take $f_q=\int d^2r\,f(\mathbf r)e^{-i\mathbf q\cdot\mathbf r}$. The potential $G$ of a unit point charge obeys $\nabla^2G=-\delta(\mathbf r)\delta(z)/\varepsilon$, so that

$$\left(\partial_z^2-q^2\right)G_q=-\delta(z)/\varepsilon .$$

The decaying, continuous solution is $G_q=Ae^{-q|z|}$. Its slope jumps by $-2qA$ at $z=0$, and this must equal $-1/\varepsilon$. Hence $G_q=e^{-q|z|}/(2\varepsilon q)$.

A dipole is a charge pair displaced along $z$, so its potential is $\phi=-p\,\partial_zG$. For $z>0$,

$$\phi(r,z)=\frac{p\,z}{4\pi\varepsilon(r^2+z^2)^{3/2}},\qquad \phi_q(z)=\frac{p}{2\varepsilon}e^{-qz}=\frac{V}{2n}e^{-qz}.$$

The derivative has cancelled the $1/q$ of the charge, and $\phi_q$ is finite at $q=0$. The mean potential of the layer is $n\phi_{q=0}=V/2$ above it and, by antisymmetry, $-V/2$ below. Thus $V$ is the mean potential step.

## (b) Many dipoles

**Express the variance of the potential at height $z$ through the structure factor.**

Place $N$ dipoles in a periodic area $A$, with $N/A=n$, and let $\rho_{\mathbf q}=\sum_je^{-i\mathbf q\cdot\mathbf r_j}$. Superposition gives

$$\Phi(\mathbf R,z)=\sum_j\phi(\mathbf R-\mathbf r_j,z)=\frac1A\sum_{\mathbf q}\phi_q\,\rho_{\mathbf q}\,e^{i\mathbf q\cdot\mathbf R}.$$

The $\mathbf q=0$ term is the mean, $V/2$. Shifting the layer by $\mathbf a$ multiplies $\rho_{\mathbf q}\rho^*_{\mathbf q'}$ by $e^{-i(\mathbf q-\mathbf q')\cdot\mathbf a}$. Homogeneity forbids any change of the average, so it vanishes for $\mathbf q\ne\mathbf q'$. For $\mathbf q=\mathbf q'\neq0$ define $\langle|\rho_{\mathbf q}|^2\rangle=NS(\mathbf q)$. Then

$$\sigma^2(z)=\frac{N}{A^2}\sum_{\mathbf q\ne0}\phi_q^2S(\mathbf q)\;\longrightarrow\; n\int\frac{d^2q}{(2\pi)^2}\,\phi_q^2\,S(\mathbf q).$$

Since $\phi_q$ depends on the magnitude of $\mathbf q$ alone, only the angular average $S(q)$ enters:

$$\boxed{\;\sigma^2(z)=\frac{V^2}{8\pi n}\int_0^\infty q\,S(q)\,e^{-2qz}\,dq\;}$$

Height acts as a low-pass filter that keeps wavevectors up to a few times $1/z$. The far potential is therefore governed by the density fluctuations of long wavelength.

## (c) Uncorrelated positions

**Evaluate the rms potential for independent, uniformly distributed dipoles.**

In $\langle|\rho_{\mathbf q}|^2\rangle$ the $N$ diagonal terms give $N$. Each off-diagonal term is a product of two independent averages of a phase factor, which vanish for $\mathbf q\neq0$. So $S=1$. With $\int_0^\infty q\,e^{-2qz}dq=1/(4z^2)$,

$$\sigma_{\rm ran}(z)=\frac{V}{z\sqrt{32\pi n}} .$$

This is a counting law. The dipoles that matter at height $z$ lie within a radius proportional to $z$. Their number scales as $nz^2$, so its relative fluctuation scales as $1/\sqrt{nz^2}$. The ratio of rms to mean, $1/\sqrt{8\pi nz^2}$, corresponds to an effective number of about $25\,nz^2$.

At 1 nm, $\sqrt{32\pi}=10.03$ gives $300/10.03=29.9$ mV. Direct Coulomb sums over 8000 random layers give 29.9, 14.9 and 7.4 mV at 1, 2 and 4 nm. The law gives 29.9, 15.0 and 7.5 mV, and the differences are about 1 % or less.

## (d) A structure factor that vanishes quadratically

**Suppose $S(q)=\ell^2q^2+o(q^2)$ as $q\to0$, with $\ell$ a length. Find the rms potential at large height, and show that $S$ at larger $q$ does not alter it.**

Insert the leading form first. Since $\int_0^\infty q^3e^{-2qz}dq=3!/(2z)^4=3/(8z^4)$,

$$\sigma^2\simeq\frac{V^2}{8\pi n}\,\frac{3\ell^2}{8z^4},\qquad \boxed{\;\sigma_{\rm ord}(z)\simeq\frac{V\ell}{z^2}\sqrt{\frac{3}{64\pi n}}\;}$$

The quadratic form cannot hold at all $q$, because $S$ tends to one at large $q$ in a disordered layer. To justify its use, choose any small $\eta>0$. By assumption there is a $\delta>0$ with $|S-\ell^2q^2|\le\eta q^2$ for $q<\delta$. The error from this range is bounded by

$$\int_0^\delta q\,\eta q^2e^{-2qz}dq\le\frac{3\eta}{8z^4}.$$

For $q>\delta$, take a fixed height $z_0$ at which the variance is finite. For $z>z_0$,

$$\int_\delta^\infty qS\,e^{-2qz}dq\le e^{-2\delta(z-z_0)}\int_\delta^\infty qS\,e^{-2qz_0}dq .$$

The same bound holds with $\ell^2q^2$ in place of $S$. Multiplied by $z^4$, these tails vanish as $z\to\infty$, while the error below $\delta$ stays under $3\eta/8$. Since $\eta$ is arbitrary, $z^4$ times the full integral tends to $3\ell^2/8$. Sharp Bragg peaks at finite $q$ fall under the second bound and do not affect the limit.

Dividing the two laws gives

$$\frac{\sigma_{\rm ord}}{\sigma_{\rm ran}}=\sqrt{\frac{3}{64\pi}}\,\sqrt{32\pi}\;\frac{\ell}{z}=\sqrt{\frac32}\,\frac{\ell}{z}.$$

The extra inverse power of height arises because the filter passes $q\sim1/z$, where $S\sim\ell^2/z^2$. This result is asymptotic, whereas the random law in (c) holds at every height in the point-dipole model.

## (e) An arrangement with this property

**Start from a square lattice with random origin and displace each dipole independently, with a Gaussian of standard deviation $\ell$ along each axis. Find $S(q)$ and the first correction to the law in (d).**

Write $\mathbf r_j=\mathbf a_j+\mathbf u_j$; the common origin drops out of $|\rho_{\mathbf q}|^2$. The Gaussian average is $\langle e^{-i\mathbf q\cdot\mathbf u}\rangle=e^{-\ell^2q^2/2}$. Off-diagonal terms contain two such factors and diagonal terms none:

$$\langle|\rho_{\mathbf q}|^2\rangle=N+e^{-\ell^2q^2}\Big(\Big|\sum_je^{-i\mathbf q\cdot\mathbf a_j}\Big|^2-N\Big).$$

The lattice sum vanishes except at reciprocal-lattice vectors $\mathbf G$. Away from them,

$$S(q)=1-e^{-\ell^2q^2}=\ell^2q^2-\tfrac12\ell^4q^4+\tfrac16\ell^6q^6-\dots$$

The physical reason is visible at small $q$. There $\rho_{\mathbf q}\approx-i\sum_j\mathbf q\cdot\mathbf u_j\,e^{-i\mathbf q\cdot\mathbf a_j}$. Moving a dipole within its neighbourhood conserves the number, so each contribution carries a factor $q$. Independence of the displacements then gives $N\ell^2q^2$. Displacements whose collective amplitude squared grows as $1/q^2$ would cancel this factor and spoil the result.

The next two integrals are $\int_0^\infty q^5e^{-2qz}dq=15/(8z^6)$ and $\int_0^\infty q^7e^{-2qz}dq=315/(16z^8)$. Dividing by $3/(8z^4)$ and including the coefficients $-\tfrac12$ and $\tfrac16$,

$$\sigma^2=\sigma_{\rm ord}^2\left[1-\frac52\frac{\ell^2}{z^2}+\frac{35}{4}\frac{\ell^4}{z^4}-\dots\right].$$

This is an asymptotic expansion, useful for $z\gg\ell$. The Bragg peaks add

$$\frac{N^2}{A^2}\sum_{\mathbf G\ne0}\phi_G^2e^{-\ell^2G^2}=\frac{V^2}{4}\sum_{\mathbf G\neq0}e^{-2Gz-\ell^2G^2}.$$

This is exponentially small above the lattice spacing, since the smallest $G$ is $2\pi\sqrt n$.

Take $\ell=0.20$ nm. At 1 nm the leading law gives $300\times0.20\times\sqrt{3/(64\pi)}=7.33$ mV. The bracket is $1-0.100+0.014=0.914$, which lowers this to $7.33\sqrt{0.914}=7.01$ mV. The full wavevector integral gives 7.00 mV, and the Bragg peaks supply about 0.1 % of the variance.

An independent test sums the Coulomb potentials of 61 × 61 sites and averages over displacements and origin, without using a structure factor:

| Height (nm) | Leading law (mV) | Lattice sum (mV) | Random law (mV) |
|---|---|---|---|
| 1 | 7.33 | 7.00 | 29.9 |
| 2 | 1.83 | 1.81 | 15.0 |
| 4 | 0.458 | 0.457 | 7.5 |

From 2 to 4 nm the lattice sum falls with the exponent $-1.99$.

## (f) Unequal moments and missing dipoles

**Let the moments be independent of each other and of the positions, with relative standard deviation $s$. Does the law of (d) survive?**

Let $m_j$ have mean $p$ and variance $s^2p^2$. The relevant sum is now $\sum_jm_je^{-i\mathbf q\cdot\mathbf r_j}$. Its diagonal terms give $Np^2(1+s^2)$; its off-diagonal terms give $p^2(NS-N)$. Adding and dividing by $Np^2$,

$$S(q)\;\to\;S(q)+s^2,\qquad \sigma^2=\sigma^2_{s=0}+s^2\sigma_{\rm ran}^2 .$$

The added constant does not vanish at small $q$, so far away the rms variation of the potential again falls as $1/z$. With the leading ordered law, the two contributions are equal when $3\ell^2/(64\pi z^4)=s^2/(32\pi z^2)$, that is, at

$$z_*=\sqrt{\frac32}\,\frac{\ell}{s}.$$

For $s=0.10$ this is 2.45 nm; the full integral puts the crossing at 2.43 nm. At 4 nm the ordered part is 0.457 mV and the scatter part $0.10\times7.48=0.748$ mV. Their root sum of squares is 0.88 mV, as the lattice sum also gives.

Random vacancies act in the same way. If a site is occupied with probability $f$, the occupation has mean $f$ and variance $f(1-f)$, so $s^2=(1-f)/f$. Here $n$ is the density of sites and $V$ the actual mean step. The value $s=0.10$ corresponds to $1-f=s^2/(1+s^2)=0.99\,\%$ of sites empty. The inverse-square law thus demands more than regular positions: the fluctuation of the total moment in a large region must grow more slowly than the square root of its area.

## (g) The layers of a gate stack

**Put the channel plane at $x=0$, SiO2 (relative permittivity $\varepsilon_1$) up to the dipole plane at $x=t$, and HfO2 ($\varepsilon_2$) up to a grounded gate at $x=t+h$. Silicon ($\varepsilon_s$) fills $x<0$, and a sheet of channel charge responds as $-C\varphi_0$ to the potential $\varphi_0$ at $x=0$. Find the change in the variance formula and in the two power laws.**

For each $q$, let the dipole plane impose a potential step $V_q$ with continuous normal displacement. The potential in silicon is $\varphi_0e^{qx}$. Gauss's law at the channel sheet gives $\varepsilon_1\varphi'(0^+)=Y_0\varphi_0$ with $Y_0=\varepsilon_sq+\kappa$ and $\kappa=C/\varepsilon_0$. In the SiO2, therefore,

$$\varphi=\varphi_0\left[\cosh qx+\frac{Y_0}{\varepsilon_1q}\sinh qx\right].$$

Above the dipoles, $\varphi\propto\sinh q(t+h-x)$, so $\varepsilon_2\varphi'(t^+)=-Y_2\varphi(t^+)$ with $Y_2=\varepsilon_2q\coth qh$. Substituting $\varphi(t^+)=\varphi(t^-)+V_q$ into $\varepsilon_1\varphi'(t^-)=\varepsilon_2\varphi'(t^+)$ and solving for $\varphi_0=-K V_q$,

$$K(q)=\frac{Y_2}{\varepsilon_1q\sinh qt+Y_0\cosh qt+Y_2\left[\cosh qt+\dfrac{Y_0}{\varepsilon_1q}\sinh qt\right]} .$$

The minus sign reflects the position below the dipoles. Since one dipole contributes $V_q=V/n$,

$$\sigma^2=\frac{V^2}{2\pi n}\int_0^\infty q\,S(q)K^2(q)\,dq .$$

*Permittivity contrast alone.* Set $Y_0=\varepsilon_1q$ and $Y_2=\varepsilon_2q$. The denominator becomes $(\varepsilon_1+\varepsilon_2)q\,e^{qt}$, so $K=\varepsilon_2e^{-qt}/(\varepsilon_1+\varepsilon_2)$. At fixed $V$ both rms values grow by $2\varepsilon_2/(\varepsilon_1+\varepsilon_2)=1.67$ for permittivities 3.9 and 20, and both exponents survive.

*Screening channel.* For $t\to\infty$ at fixed $h$, the relevant $q\sim1/t$ is small, with $Y_0\to\kappa$ and $Y_2\to\varepsilon_2/h$. The last term of the denominator dominates, and $K\to\varepsilon_1q/(\kappa\sinh qt)$. The additional factor $q$ adds one inverse power of distance to each law: $1/t^2$ for random and $1/t^3$ for ordered dipoles. Order still gains one power. With the constant $\kappa$ found below, the integrals give exponents $-1.98$ and $-2.98$ between 100 and 200 nm, but $-1.54$ and $-2.38$ between 1 and 2 nm. A real interlayer is too thin for these limiting laws.

For one two-dimensional subband with density of states $D$, the density is $N_s=Dk_BT\ln(1+e^{\mu/k_BT})$. Differentiating with respect to $\mu$ and eliminating $\mu$,

$$C=e^2D\left(1-e^{-N_s/(Dk_BT)}\right).$$

With mass $0.19\,m_e$, two valleys, $N_s=5\times10^{12}\ \mathrm{cm^{-2}}$ and 300 K, $D=1.59\times10^{14}\ \mathrm{eV^{-1}cm^{-2}}$. The bracket is 0.70, $C=17.9\ \mathrm{\mu F/cm^2}$ and $\kappa=20\ \mathrm{nm^{-1}}$. This is the long-wavelength response. It weakens when $q$ becomes comparable with twice the Fermi wavevector, here $0.79\ \mathrm{nm^{-1}}$. The static Lindhard response of the same subband gives $11.5\ \mathrm{nm^{-1}}$ at $q=1\ \mathrm{nm^{-1}}$, about equal to the silicon term $\varepsilon_sq=11.7\ \mathrm{nm^{-1}}$, and only $2.5\ \mathrm{nm^{-1}}$ at $q=2\ \mathrm{nm^{-1}}$. A constant $\kappa$ therefore overstates the screening in a thin stack.

The rms potentials for $t=1$ nm, $h=2$ nm and equal moments, at fixed $V$ and $n$, are:

| Model | Random (mV) | Ordered (mV) |
|---|---|---|
| Uniform medium | 29.9 | 7.0 |
| SiO2/HfO2 contrast | 50.1 | 11.7 |
| + silicon | 27.7 | 6.0 |
| + metal gate | 29.6 | 6.0 |
| + channel screening | 11.8 | 3.5 |
| + charge 1 nm deep | 4.8 | 0.7 |

The last two rows use the constant $\kappa$. With the Lindhard response they become about 16 and 5 mV for the screened stack, and 5.6 and 0.95 mV for the deeper charge.

The gate slightly raises the random value. Without screening, it changes $K(0)$ from $\varepsilon_2/(\varepsilon_s+\varepsilon_2)=0.63$ to 1. The ordered layer has little weight at small $q$ and hardly responds. A dipole length of 0.2 nm, treated in the uniform medium, changes the results by less than 1 %.

The step, interlayer thickness and channel density are rough values in the regime of SiO2/HfO2 transistors. The results depend strongly on the thickness: with 0.6 nm of SiO2 instead of 1 nm, the Lindhard estimates rise from about 16 to 34 mV for random dipoles and from about 5 to 14 mV for ordered ones. The regular arrangement is a hypothesis: an amorphous interface gives no reason to expect a displaced lattice of equal dipoles. Replacing it by random positions raises the screened estimate from 3.5 to 11.8 mV with constant $\kappa$, and from about 5 to 16 mV with the Lindhard response. Independent positions may overlap, which real dipoles cannot: a minimum distance of 0.5 nm between otherwise random dipoles lowers the 16 mV to about 10 mV. The uniform medium is also unrealistic; the layers and screening lower its ordered value of 7.0 mV to about 5 mV with the Lindhard response, or 3.5 mV with constant $\kappa$. The last row multiplies $K$ by $e^{-q\,(1\,\mathrm{nm})}$ but leaves the screening charge at the surface, so it shows sensitivity to depth and is not a self-consistent prediction. It errs on the low side: spreading both the screening charge and the averaging over a Fang–Howard wavefunction of mean depth 1 nm gives about 7.6 and 1.5 mV with the Lindhard response, and about 6 and 1 mV for a mean depth of 1.5 nm. Screening is static and linear, with one subband. In a triangular-well estimate at 300 K, with the field set by the depletion charge plus half the channel charge, higher subbands hold roughly 20 to 35 % of the charge and its mean depth is 1.5 to 2 nm for depletion charges from 2 down to $0.2\times10^{12}\ \mathrm{cm^{-2}}$. At $4\times10^{12}\ \mathrm{cm^{-2}}$ these fall to about 8 % and 1.2 nm, and a self-consistent well raises them. The rows with the charge at the surface therefore overstate the potential that the electrons feel. The screened random rms, 12 to 16 mV, is roughly half of $k_BT/e=25.9$ mV. For a local shift of 16 mV, the subband formula for $N_s$ departs from its linear response by 8 to 10 %. For a cosine potential of this amplitude with $q=1\ \mathrm{nm^{-1}}$, the density at the extrema departs by 11 to 12 % at fixed chemical potential and by 2 to 4 % at fixed total charge. A local shift of twice the rms value, 32 mV, departs by 15 to 20 %. Linear response is thus a fair approximation for typical excursions, a rougher one in the tails, and a better one for the ordered layer. The remaining values are in the numerical output.

## Numbers as computed

```
mean step: 0.30 V; density: 1.0e+14 cm^-2
displacement ell: 0.20 nm; moment scatter s: 0.10
permittivities SiO2, HfO2, Si: 3.9, 20.0, 11.7
moment in uniform SiO2: 0.0647 e nm = 3.11 D
height 1 nm, rms potential in mV:
  random: law 29.92, sampled 29.92
  ordered: law 7.329, q integral 6.999, lattice sum 7.003
  ordered with scatter: lattice sum 7.616
  ratio of laws, ordered/random: 0.2449
height 2 nm, rms potential in mV:
  random: law 14.96, sampled 14.89
  ordered: law 1.832, q integral 1.810, lattice sum 1.810
  ordered with scatter: lattice sum 2.348
  ratio of laws, ordered/random: 0.1225
height 4 nm, rms potential in mV:
  random: law 7.48, sampled 7.40
  ordered: law 0.458, q integral 0.457, lattice sum 0.457
  ordered with scatter: lattice sum 0.876
  ratio of laws, ordered/random: 0.0612
lattice-sum exponent, 2 to 4 nm: -1.987
Bragg share of variance at 1 nm: 1.3e-03
variance correction coefficient: 2.499
crossover height: law 2.45 nm, root 2.43 nm
exponent with scatter, 50 to 100 nm: -1.001
vacancy fraction equal to s: 0.99 %
oxide 1.0 nm, high-k 2.0 nm, dipole length 0.2 nm, centroid 1.0 nm
temperature: 300 K; kT: 25.85 meV
channel density: 5.0e+12 cm^-2; mass 0.19 m_e; valleys 2
density of states: 1.587e+14 eV^-1 cm^-2
thermal factor of screening: 0.704
channel capacitance: 17.91 uF/cm^2
capacitance / vacuum permittivity: 20.23 nm^-1
contrast factor: 1.674
rms at 1 nm oxide, random and ordered, in mV:
  uniform medium: 29.92, 7.00
  finite dipole length: 30.00, 7.05
  oxide/high-k contrast: 50.08, 11.71
  + silicon: 27.65, 6.00
  + metal gate: 29.57, 6.04
  + channel screening: 11.76, 3.45
  + charge centroid: 4.80, 0.71
full-stack exponents, 1 to 2 nm: random -1.54, ordered -2.38
full-stack exponents, 100 to 200 nm: random -1.984, ordered -2.976
```
